# Why excited subbands crowd together in accumulation layers: test program

```python
"""Excited subbands in accumulation and inversion layers of equal sheet density.

Result under test: beyond the mobile charge only the depletion field F_d remains.
For weak F_d the excited levels E_n (n = 1, 2, ...) approach
    E_n = V_s + eF_d*A + (hbar^2/2m)^(1/3) * (eF_d)^(2/3) * |a_n|,
so their separations vanish as F_d^(2/3). With F_d = 0 only E_0 is bound.
V_s: plateau of the mobile-charge potential; A: intercept of the threshold
solution; a_n: zeros of the Airy function Ai; m: mass normal to the wall.
Model: hard wall at z = 0, Hartree potential, all electrons in the lowest level.
Internal units: meV, nm, sheet densities in nm^-2.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import ai_zeros

# Rough typical parameters for silicon (100) at low temperature
EPS_SI, EPS_OX = 11.7, 3.9
MASS_Z, MASS_T = 0.916, 0.19
SHEET_CM2 = 5.0e11
ACCEPTORS_INV, BENDING_INV = 1.0e15, 1.1       # cm^-3, V
ACCEPTORS_ACC, BENDING_ACC = 1.0e14, 0.045     # cm^-3, V
TEMPERATURE = 4.2
MOBILITY = 1.0e4                               # cm2/Vs
BARRIER, MASS_OX = 3100.0, 0.5                 # meV, free-electron masses

e, hbar, m0, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
KIN0 = hbar**2 / (2 * m0) / e * 1e21          # hbar^2/(2 m0), meV nm^2
KIN = KIN0 / MASS_Z
COUPLING = e / (EPS_SI * eps0) * 1e12         # e^2/epsilon, meV nm
SHEET = SHEET_CM2 * 1e-14


def depletion(acceptors_cm3, bending):
    """Return depletion density in nm^-2 and depletion width in nm."""
    acceptors = acceptors_cm3 * 1e6
    width = np.sqrt(2 * EPS_SI * eps0 * bending / (e * acceptors))
    return acceptors * width * 1e-18, width * 1e9


def eigenstates(potential, step, count, kinetic=KIN):
    hop = kinetic / step**2
    return eigh_tridiagonal(2 * hop + potential,
                            np.full(len(potential) - 1, -hop),
                            select='i', select_range=(0, count - 1))


def mobile_potential(density, step, sheet):
    """Integrate the field given by Gauss's law; density has unit integral."""
    enclosed = np.cumsum(density) * step
    unscreened = np.concatenate(([1.0], 1.0 - enclosed[:-1]))
    return COUPLING * sheet * step * np.cumsum(unscreened)


def self_consistent(sheet, depl, length=160.0, step=0.05, count=5):
    z = step * np.arange(1, int(round(length / step)))
    density = z**2 * np.exp(-0.7 * z)
    density /= density.sum() * step
    external = COUPLING * depl * z
    converged = False
    for _ in range(400):
        mobile = mobile_potential(density, step, sheet)
        vector = eigenstates(mobile + external, step, 1)[1][:, 0]
        new_density = vector**2 / step
        error = np.max(np.abs(mobile_potential(new_density, step, sheet)
                              - mobile))
        if error < 1e-7:
            converged = True
            break
        density = density + 0.4 * (new_density - density)
    assert converged, "self-consistency not reached"
    energies, vectors = eigenstates(mobile + external, step, count)
    positions = z @ vectors**2
    plateau = COUPLING * sheet * positions[0]
    return dict(z=z, step=step, mobile=mobile, external=external,
                E=energies, vectors=vectors, positions=positions,
                plateau=plateau)


depl_inv, width_inv = depletion(ACCEPTORS_INV, BENDING_INV)
depl_acc, width_acc = depletion(ACCEPTORS_ACC, BENDING_ACC)
inv = self_consistent(SHEET, depl_inv)
acc = self_consistent(SHEET, depl_acc)
zeros = np.abs(ai_zeros(5)[0])

# Plateau from integrated field against the mean-position formula
for layer in (inv, acc):
    assert abs(layer['mobile'][-1] - layer['plateau']) < 1e-4

# No depletion charge: count bound levels in two ways
pure = self_consistent(SHEET, 0.0, length=450.0, step=0.1, count=4)
bound_count = int(np.sum(pure['E'] < pure['plateau']))
step = pure['step']
wave = np.zeros(len(pure['z']) + 1)
wave[1] = step
for i in range(1, len(wave) - 1):
    curvature = (pure['mobile'][i - 1] - pure['plateau']) / KIN
    wave[i + 1] = (2 + step**2 * curvature) * wave[i] - wave[i - 1]
nodes = int(np.sum(wave[1:-1] * wave[2:] < 0))
end_slope = (wave[-1] - wave[-2]) / step
intercept = pure['z'][-1] - wave[-1] / end_slope
assert bound_count == nodes == 1
binding = pure['plateau'] - pure['E'][0]

# Binding energy scales as sheet density to the power 2/3
single = self_consistent(SHEET, 0.0)
double = self_consistent(2 * SHEET, 0.0)
binding_ratio = ((double['plateau'] - double['E'][0])
                 / (single['plateau'] - single['E'][0]))
assert abs(binding_ratio / 2**(2 / 3) - 1) < 3e-3

# Weak-field limit: displaced-wall Airy levels and their separations
DEPL_WEAK = 1.0e8 * 1e-14
weak = self_consistent(SHEET, DEPL_WEAK, length=450.0, step=0.1, count=4)
force_weak = COUPLING * DEPL_WEAK
scale_weak = (KIN * force_weak**2)**(1 / 3)
first_weak = weak['E'][1] - weak['plateau']
first_formula = force_weak * intercept + scale_weak * zeros[0]
assert abs(first_weak / first_formula - 1) < 0.01
weak_ratios = np.diff(weak['E'][1:]) / (scale_weak * np.diff(zeros[:3]))
assert np.all(np.abs(weak_ratios - 1) < 0.01)

# Frozen mobile charge: response of level separations to the outer field
force_acc, force_inv = COUPLING * depl_acc, COUPLING * depl_inv
change = 0.01 * force_acc
upper = eigenstates(acc['mobile'] + (force_acc + change) * acc['z'],
                    acc['step'], 5)[0]
lower = eigenstates(acc['mobile'] + (force_acc - change) * acc['z'],
                    acc['step'], 5)[0]
response = np.diff(upper - lower) / (2 * change)
position_gaps = np.diff(acc['positions'])
assert np.allclose(response, position_gaps, rtol=2e-3)
assert np.all(position_gaps > 0)
assert np.all(np.diff(inv['positions']) > 0)

# Exchange one ingredient at a time between the two layers
gaps_inv, gaps_acc = np.diff(inv['E']), np.diff(acc['E'])
assert np.all(gaps_acc < gaps_inv)
field_only = np.diff(eigenstates(acc['mobile'] + inv['external'],
                                 acc['step'], 5)[0])
charge_only = np.diff(eigenstates(inv['mobile'] + acc['external'],
                                  acc['step'], 5)[0])
total_change = gaps_inv[1] - gaps_acc[1]
field_share = (field_only[1] - gaps_acc[1]) / total_change
charge_share = (charge_only[1] - gaps_acc[1]) / total_change
assert 0.8 < field_share < 1.2
assert abs(charge_share) < 0.2

# Occupation: two valleys normally, four in the other ladder; spin included
fermi = 2 * np.pi * KIN0 / MASS_T * SHEET / 2
thermal = const.k * TEMPERATURE / e * 1e3


def neglected(layer, width):
    """Size effects left out of the self-consistent model."""
    z, h = layer['z'], layer['step']
    potential = layer['mobile'] + layer['external']
    other = eigenstates(potential, h, 5, KIN0 / MASS_T)[0]
    other_gap = other[0] - layer['E'][0]
    assert fermi < min(other_gap, layer['E'][1] - layer['E'][0])
    curved = eigenstates(potential - layer['external'] * z / (2 * width),
                         h, 5)[0]
    image_strength = (e / (16 * np.pi * eps0) * 1e12
                      * (EPS_SI - EPS_OX) / (EPS_SI * (EPS_SI + EPS_OX)))
    image = eigenstates(potential + image_strength / z, h, 5)[0]
    image_first = image_strength * np.sum(layer['vectors'][:, 0]**2 / z)
    dos_normal = 2 * MASS_T / (2 * np.pi * KIN0)
    dos_other = 4 * np.sqrt(MASS_T * MASS_Z) / (2 * np.pi * KIN0)
    mu = layer['E'][0] + fermi
    excited = thermal * (
        dos_normal * np.sum(np.log1p(np.exp((mu - layer['E'][1:]) / thermal)))
        + dos_other * np.sum(np.log1p(np.exp((mu - other) / thermal)))) / SHEET
    kappa = np.sqrt(BARRIER * MASS_OX / KIN0)
    mean_force = np.sum(np.gradient(potential, h) * layer['vectors'][:, 0]**2)
    penetration = mean_force * MASS_OX / MASS_Z / kappa
    return (other_gap, excited, np.diff(curved)[1], np.diff(image)[1],
            image_first, penetration)


rows = (("inversion", inv, depl_inv, width_inv, force_inv),
        ("accumulation", acc, depl_acc, width_acc, force_acc))
print(f"sheet density, both layers: {SHEET_CM2:.2e} cm^-2")
print(f"masses m_z, m_t: {MASS_Z}, {MASS_T} m0; eps_Si {EPS_SI}")
print(f"acceptors inv, acc: {ACCEPTORS_INV:.1e}, {ACCEPTORS_ACC:.1e} cm^-3")
print(f"band bending inv, acc: {BENDING_INV}, {BENDING_ACC} V")
for name, layer, depl, width, force in rows:
    scale = (KIN * force**2)**(1 / 3)
    gaps = np.diff(layer['E'])
    print(f"[{name}]")
    print(f"depletion density: {depl * 1e14:.3e} cm^-2; width {width:.0f} nm")
    print(f"depletion field: {force * 0.01:.5f} MV/cm")
    print("E0..E4:", np.round(layer['E'], 3), "meV")
    print("gaps 01,12,23,34:", np.round(gaps, 3), "meV")
    print("mean z, n=0..4:", np.round(layer['positions'], 2), "nm")
    print(f"plateau V_s: {layer['plateau']:.3f} meV")
    print("Airy gaps 12,23,34:", np.round(scale * np.diff(zeros[:4]), 3), "meV")
    other, excited, curved, image, image0, leak = neglected(layer, width)
    print(f"other ladder lowest level above E0: {other:.3f} meV")
    print(f"estimated excited fraction at 4.2 K: {excited:.2e}")
    print(f"gap 12 with depletion curvature: {curved:.3f} meV")
    print(f"gap 12 with image potential: {image:.3f} meV")
    print(f"first-order image shift of E0: {image0:.2f} meV")
    print(f"wall-penetration lowering of E0: {leak:.2f} meV")
print("[comparison and limits]")
print(f"gap 12 ratio inv/acc: {gaps_inv[1] / gaps_acc[1]:.3f}")
print(f"(N_d ratio)^(2/3): {(depl_inv / depl_acc)**(2 / 3):.3f}")
print(f"gap 12, acc charge with inv field: {field_only[1]:.3f} meV")
print(f"gap 12, inv charge with acc field: {charge_only[1]:.3f} meV")
print(f"shares, field only and charge only: {field_share:.3f}, "
      f"{charge_share:.3f}")
print(f"N_d=0: bound levels {bound_count}, threshold nodes {nodes}")
print(f"N_d=0: binding {binding:.3f} meV, intercept A {intercept:.3f} nm")
print(f"binding ratio on doubling N_s: {binding_ratio:.4f}")
print(f"weak test N_d: {DEPL_WEAK * 1e14:.1e} cm^-2")
print(f"weak E1-V_s, solved and formula: {first_weak:.5f}, "
      f"{first_formula:.5f} meV")
print("weak gaps 12,23 / Airy gaps:", np.round(weak_ratios, 4))
print(f"Fermi energy above E0: {fermi:.3f} meV")
room = const.k * 300 / e * 1e3
print(f"kT at 4.2 K and 300 K: {thermal:.3f}, {room:.2f} meV")
k_fermi = np.sqrt(np.pi * SHEET)
exchange = COUPLING / (4 * np.pi) * k_fermi * 2 / np.pi
print(f"strict-2D exchange lowering at k_F: {exchange:.2f} meV")
lifetime = MOBILITY * 1e-4 * MASS_T * m0 / e
print(f"hbar/tau at {MOBILITY:.0f} cm2/Vs: {hbar / lifetime / e * 1e3:.3f} meV")
oxide_field = COUPLING * (SHEET + depl_inv) * 0.01 * EPS_SI / EPS_OX
print(f"oxide field in inversion: {oxide_field:.3f} MV/cm")
print("tests ok")
```

It prints:

```
sheet density, both layers: 5.00e+11 cm^-2
masses m_z, m_t: 0.916, 0.19 m0; eps_Si 11.7
acceptors inv, acc: 1.0e+15, 1.0e+14 cm^-3
band bending inv, acc: 1.1, 0.045 V
[inversion]
depletion density: 1.193e+11 cm^-2; width 1193 nm
depletion field: 0.01845 MV/cm
E0..E4: [31.936 44.258 52.331 59.229 65.446] meV
gaps 01,12,23,34: [12.322  8.073  6.898  6.217] meV
mean z, n=0..4: [ 3.25  7.2  10.05 12.5  14.73] nm
plateau V_s: 25.131 meV
Airy gaps 12,23,34: [9.119 7.466 6.598] meV
other ladder lowest level above E0: 12.222 meV
estimated excited fraction at 4.2 K: 7.69e-12
gap 12 with depletion curvature: 8.027 meV
gap 12 with image potential: 7.432 meV
first-order image shift of E0: 6.38 meV
wall-penetration lowering of E0: 0.49 meV
[accumulation]
depletion density: 7.628e+09 cm^-2; width 763 nm
depletion field: 0.00118 MV/cm
E0..E4: [27.346 32.482 33.903 35.072 36.109] meV
gaps 01,12,23,34: [5.136 1.421 1.17  1.037] meV
mean z, n=0..4: [ 3.88 15.27 23.13 29.64 35.43] nm
plateau V_s: 29.976 meV
Airy gaps 12,23,34: [1.458 1.194 1.055] meV
other ladder lowest level above E0: 5.461 meV
estimated excited fraction at 4.2 K: 1.33e-03
gap 12 with depletion curvature: 1.393 meV
gap 12 with image potential: 1.166 meV
first-order image shift of E0: 5.52 meV
wall-penetration lowering of E0: 0.34 meV
[comparison and limits]
gap 12 ratio inv/acc: 5.682
(N_d ratio)^(2/3): 6.253
gap 12, acc charge with inv field: 8.552 meV
gap 12, inv charge with acc field: 1.362 meV
shares, field only and charge only: 1.072, -0.009
N_d=0: bound levels 1, threshold nodes 1
N_d=0: binding 3.509 meV, intercept A 5.006 nm
binding ratio on doubling N_s: 1.5873
weak test N_d: 1.0e+08 cm^-2
weak E1-V_s, solved and formula: 0.11612, 0.11608 meV
weak gaps 12,23 / Airy gaps: [0.9995 0.9995]
Fermi energy above E0: 3.150 meV
kT at 4.2 K and 300 K: 0.362, 25.85 meV
strict-2D exchange lowering at k_F: 9.82 meV
hbar/tau at 10000 cm2/Vs: 0.609 meV
oxide field in inversion: 0.287 MV/cm
tests ok
```
